# Lanczos Steps for a Bound Exciton: Kaniel-Paige Bound and First Correction: test program

```python
# Result under test: Kaniel-Paige bound for the lowest Lanczos (Ritz) value,
#   0 <= theta_k - E1 <= W tan^2(phi) / T_{k-1}(1 + 2 D/(W-D))^2
#                     <= 4 W tan^2(phi) exp(-4 (k-1) sqrt(D/W)).
# k: Krylov dimension; E1, E2, EN: lowest, second and highest level that
# overlap the start vector; D = E2-E1 (gap); W = EN-E1 (width);
# c2: weight of the start vector on E1; tan^2(phi) = (1-c2)/c2.
# Energies are in eV, lengths in bohr, masses in electron masses.
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, eigvalsh_tridiagonal
from scipy.special import eval_chebyt

RYDBERG = constants.physical_constants["Rydberg constant times hc in eV"][0]
HARTREE = 2 * RYDBERG


def lowest_ritz(apply_h, start, steps):
    """Lanczos with full reorthogonalization; lowest Ritz value at each k."""
    basis = np.zeros((steps, start.size), dtype=start.dtype)
    basis[0] = start / np.linalg.norm(start)
    alpha, beta, ritz = [], [], []
    for k in range(steps):
        w = apply_h(basis[k])
        alpha.append(np.vdot(basis[k], w).real)
        if k == 0:
            ritz.append(alpha[0])
        else:
            ritz.append(eigvalsh_tridiagonal(
                np.array(alpha), np.array(beta),
                select="i", select_range=(0, 0))[0])
        if k + 1 < steps:
            used = basis[:k + 1]
            for _ in range(2):
                w = w - used.T @ (used.conj() @ w)
            beta.append(np.linalg.norm(w))
            basis[k + 1] = w / beta[-1]
    return np.array(ritz)


def chebyshev_bound(width, gap, c2, k):
    x = 1 + 2 * gap / (width - gap)
    return width * (1 - c2) / c2 / eval_chebyt(int(k) - 1, x) ** 2


def exponential_bound(width, gap, c2, k):
    return 4 * width * (1 - c2) / c2 * np.exp(-4 * (k - 1) * np.sqrt(gap / width))


def sufficient_steps(width, gap, c2, tol):
    ratio = np.sqrt(width * (1 - c2) / c2 / tol)
    return 1 + int(np.ceil(np.arccosh(ratio) / (2 * np.arctanh(np.sqrt(gap / width)))))


def simple_steps(width, gap, c2, tol):
    log_term = np.log(4 * width * (1 - c2) / c2 / tol)
    return 1 + int(np.ceil(log_term * np.sqrt(width / gap) / 4))


def check_bound(ritz, e1, width, gap, c2):
    """Compare real Lanczos errors with both forms of the bound."""
    noise = 1e-12 * width  # rounding of the eigenvalue solvers
    for k, theta in enumerate(ritz, start=1):
        sharp = chebyshev_bound(width, gap, c2, k)
        assert -noise <= theta - e1 <= sharp + noise
        assert sharp <= exponential_bound(width, gap, c2, k) * (1 + 1e-9)


# --- Random complex Hermitian matrix and random start vector
rng = np.random.default_rng(7)
g = rng.normal(size=(200, 200)) + 1j * rng.normal(size=(200, 200))
h_random = (g + g.conj().T) / 2
levels, vectors = np.linalg.eigh(h_random)
q = rng.normal(size=200) + 1j * rng.normal(size=200)
q /= np.linalg.norm(q)
check_bound(lowest_ritz(lambda v: h_random @ v, q, 60), levels[0],
            levels[-1] - levels[0], levels[1] - levels[0],
            abs(np.vdot(vectors[:, 0], q)) ** 2)

# --- One level below a densely filled band: is the exponent attained?
print("One level below a dense band (width 1): error decay rate per step")
for gap in (0.01, 0.04, 0.16):
    n_band = 400
    angle = np.pi * (np.arange(n_band) + 0.5) / n_band
    band = gap + (1 - gap) * (1 - np.cos(angle)) / 2
    diagonal = np.concatenate(([0.0], band))
    ritz = lowest_ritz(lambda v: diagonal * v, np.ones(n_band + 1), 90)
    check_bound(ritz, 0.0, diagonal[-1], diagonal[1], 1 / (n_band + 1))
    steps = np.arange(1, 91)
    window = (ritz > 1e-11) & (ritz < 1e-6)
    measured = -np.polyfit(steps[window], np.log(ritz[window]), 1)[0]
    predicted = 4 * np.arctanh(np.sqrt(gap))
    assert abs(measured / predicted - 1) < 0.02
    print(f"  gap/width {gap:.2f}: Lanczos {measured:.4f}, "
          f"4 artanh sqrt {predicted:.4f}, 4 sqrt {4*np.sqrt(gap):.4f}")

# --- Estimates: rough material inputs, chosen common width
width = 15.0
mass, eps, cell = 0.05, 13.0, 300.0
binding = RYDBERG * mass / eps ** 2
radius = eps / mass
gap_gaas = 0.75 * binding
c2_gaas = cell / (np.pi * radius ** 3)
# start weight from the k-space 1s amplitude, summed over a zone-sized sphere
k_zone = (6 * np.pi ** 2 / cell) ** (1 / 3)
integral = quad(lambda x: x ** 2 / (1 + x ** 2) ** 2, 0, k_zone * radius,
                limit=200)[0]
amplitude = 8 * np.sqrt(np.pi * radius ** 3) * integral / (2 * np.pi ** 2 * radius ** 3)
c2_zone = cell * amplitude ** 2
assert abs(c2_zone / c2_gaas - 1) < 0.03  # finite zone cuts the k tail

gap_lif, c2_lif = 1.0, 0.1
print(f"Common width W: {width:.1f} eV; tolerance: 0.01 of the gap")
print(f"GaAs inputs: mass {mass}, dielectric constant {eps}, cell {cell:.0f} bohr^3")
print(f"GaAs exciton binding: {1e3*binding:.2f} meV; radius: {radius:.0f} bohr")
print(f"GaAs start weight v/(pi a^3): {c2_gaas:.2e}; zone sum: {c2_zone:.2e}")
print(f"LiF inputs: gap {gap_lif:.1f} eV, start weight {c2_lif}")
results = {}
for name, gap, c2 in (("GaAs", gap_gaas, c2_gaas), ("LiF", gap_lif, c2_lif)):
    tol = 0.01 * gap
    k = sufficient_steps(width, gap, c2, tol)
    assert chebyshev_bound(width, gap, c2, k) <= tol
    assert chebyshev_bound(width, gap, c2, k - 1) > tol
    k_simple = simple_steps(width, gap, c2, tol)
    assert k_simple >= k
    results[name] = k
    half = sufficient_steps(width, gap / 2, c2, tol / 2)
    double = sufficient_steps(width, gap * 2, c2, tol * 2)
    weak = sufficient_steps(width, gap, c2 / 10, tol)
    print(f"{name} gap: {1e3*gap:.2f} meV; sqrt(W/gap): {np.sqrt(width/gap):.2f}")
    print(f"{name} log term ln(4 W tan^2/tol): "
          f"{np.log(4*width*(1-c2)/c2/tol):.2f}")
    print(f"{name} sufficient steps: {k} (sharp form), {k_simple} (simple form)")
    print(f"{name} sharp steps, gap halved: {half}; doubled: {double}; "
          f"weight/10: {weak}")
print(f"Ratio of sufficient steps GaAs/LiF: {results['GaAs']/results['LiF']:.1f}")
print(f"Ratio of sqrt(W/gap) GaAs/LiF: {np.sqrt(gap_lif/gap_gaas):.1f}")

# --- Radial s-wave Coulomb chain with the GaAs inputs
hop = width / 4
spacing = np.sqrt(2 / (mass * width / HARTREE))
n_sites = 1500
site = np.arange(1, n_sites + 1)
diag = 2 * hop - HARTREE / (eps * spacing * site)
off = np.full(n_sites - 1, -hop)
low, low_vec = eigh_tridiagonal(diag, off, select="i", select_range=(0, 2))
top = eigvalsh_tridiagonal(diag, off, select="i",
                           select_range=(n_sites - 1, n_sites - 1))[0]
e1, e2, e3 = low
assert abs(e1 / -binding - 1) < 0.01
assert abs((e2 - e1) / gap_gaas - 1) < 0.01


def apply_chain(v):
    out = diag * v
    out[:-1] -= hop * v[1:]
    out[1:] -= hop * v[:-1]
    return out


first_site = np.zeros(n_sites)
first_site[0] = 1.0
ritz = lowest_ritz(apply_chain, first_site, 320)
error = ritz - e1
w_chain, d_chain, c2_chain = top - e1, e2 - e1, low_vec[0, 0] ** 2
check_bound(ritz, e1, w_chain, d_chain, c2_chain)
for k in (50, 150, 300):  # k steps equal a hard-wall box of k sites
    box = eigvalsh_tridiagonal(diag[:k], off[:k - 1], select="i",
                               select_range=(0, 0))[0]
    assert abs(box - ritz[k - 1]) < 1e-11
# zero of the polynomial placed on the second level
pref = w_chain * (1 - c2_chain) / c2_chain * ((top - e2) / d_chain) ** 2
rate3 = 2 * np.arctanh(np.sqrt((e3 - e1) / w_chain))
for k in range(2, 321):
    assert error[k - 1] <= pref / np.cosh((k - 2) * rate3) ** 2 + 1e-11
tol = 0.01 * d_chain
k_run = int(np.argmax(error < tol)) + 1
k_bound = sufficient_steps(w_chain, d_chain, c2_chain, tol)
k_zero = 2 + int(np.ceil(np.arccosh(np.sqrt(pref / tol)) / rate3))
assert error[k_run - 1] < tol and k_run <= k_bound
# late decay, after removing the squared-length factor of the 1s tail
late = -(np.log(error[299] / 301 ** 2) - np.log(error[199] / 201 ** 2)) / 100
rate_binding = 4 * np.arctanh(np.sqrt(-e1 / w_chain))
rate_gap = 4 * np.arctanh(np.sqrt(d_chain / w_chain))
assert abs(late / rate_binding - 1) < 0.03  # next tail corrections near 1 %
assert late > 1.08 * rate_gap
print(f"GaAs chain: spacing {spacing:.2f} bohr, radius/spacing {radius/spacing:.1f}")
print(f"GaAs chain: gap {1e3*d_chain:.3f} meV, width {w_chain:.3f} eV, "
      f"start weight {c2_chain:.2e}")
for k in (50, 100, 200, 300):
    print(f"  k={k}: error {1e3*error[k-1]:.2e} meV, bound "
          f"{1e3*chebyshev_bound(w_chain, d_chain, c2_chain, k):.2e} meV")
print(f"GaAs chain steps to 0.01 gap: Lanczos {k_run}, bound {k_bound}, "
      f"bound with zero on E2 {k_zero}")
print(f"GaAs chain: box radius at that step / exciton radius: "
      f"{(k_run+1)*spacing/radius:.2f}")
print(f"GaAs chain late rate per step: {late:.4f}; from binding "
      f"{rate_binding:.4f}; from gap {rate_gap:.4f}")

# --- Compact exciton: cubic lattice, contact attraction, start at R = 0
n_side, attraction = 11, 7.0
hop3 = width / 12
one = np.eye(n_side)
shift = np.roll(one, 1, axis=0)
ring = hop3 * (2 * one - shift - shift.T)
h_lattice = (np.kron(np.kron(ring, one), one) + np.kron(np.kron(one, ring), one)
             + np.kron(np.kron(one, one), ring))
h_lattice[0, 0] -= attraction
levels, vectors = np.linalg.eigh(h_lattice)
weights = vectors[0] ** 2
visible = levels[weights > 1e-14]
w_lat, d_lat, c2_lat = visible[-1] - visible[0], visible[1] - visible[0], weights[0]
origin = np.zeros(n_side ** 3)
origin[0] = 1.0
ritz = lowest_ritz(lambda v: h_lattice @ v, origin, 25)
check_bound(ritz, levels[0], w_lat, d_lat, c2_lat)
tol = 0.01 * d_lat
error = ritz - levels[0]
k_run = int(np.argmax(error < tol)) + 1
k_bound = sufficient_steps(w_lat, d_lat, c2_lat, tol)
assert error[k_run - 1] < tol and k_run <= k_bound
print(f"Compact lattice model: {n_side}^3 sites, attraction {attraction:.1f} eV, "
      f"hopping {hop3:.2f} eV")
print(f"Compact model: gap {d_lat:.3f} eV, width {w_lat:.3f} eV, "
      f"start weight {c2_lat:.3f}")
print(f"Compact model steps to 0.01 gap: Lanczos {k_run}, bound {k_bound}")
print("all good")
```

It prints:

```
One level below a dense band (width 1): error decay rate per step
  gap/width 0.01: Lanczos 0.4013, 4 artanh sqrt 0.4013, 4 sqrt 0.4000
  gap/width 0.04: Lanczos 0.8109, 4 artanh sqrt 0.8109, 4 sqrt 0.8000
  gap/width 0.16: Lanczos 1.6946, 4 artanh sqrt 1.6946, 4 sqrt 1.6000
Common width W: 15.0 eV; tolerance: 0.01 of the gap
GaAs inputs: mass 0.05, dielectric constant 13.0, cell 300 bohr^3
GaAs exciton binding: 4.03 meV; radius: 260 bohr
GaAs start weight v/(pi a^3): 5.43e-06; zone sum: 5.34e-06
LiF inputs: gap 1.0 eV, start weight 0.1
GaAs gap: 3.02 meV; sqrt(W/gap): 70.49
GaAs log term ln(4 W tan^2/tol): 26.63
GaAs sufficient steps: 471 (sharp form), 471 (simple form)
GaAs sharp steps, gap halved: 682; doubled: 325; weight/10: 511
LiF gap: 1000.00 meV; sqrt(W/gap): 3.87
LiF log term ln(4 W tan^2/tol): 10.90
LiF sufficient steps: 12 (sharp form), 12 (simple form)
LiF sharp steps, gap halved: 17; doubled: 8; weight/10: 14
Ratio of sufficient steps GaAs/LiF: 39.2
Ratio of sqrt(W/gap) GaAs/LiF: 18.2
GaAs chain: spacing 8.52 bohr, radius/spacing 30.5
GaAs chain: gap 3.018 meV, width 15.004 eV, start weight 1.32e-04
  k=50: error 5.43e+00 meV, bound 2.51e+07 meV
  k=100: error 3.83e-01 meV, bound 1.65e+06 meV
  k=200: error 2.22e-03 meV, bound 5.69e+03 meV
  k=300: error 7.61e-06 meV, bound 1.96e+01 meV
GaAs chain steps to 0.01 gap: Lanczos 151, bound 415, bound with zero on E2 658
GaAs chain: box radius at that step / exciton radius: 4.98
GaAs chain late rate per step: 0.0648; from binding 0.0655; from gap 0.0567
Compact lattice model: 11^3 sites, attraction 7.0 eV, hopping 1.25 eV
Compact model: gap 1.022 eV, width 15.683 eV, start weight 0.724
Compact model steps to 0.01 gap: Lanczos 6, bound 9
all good
```
